\section*{Hall parameter of argon ions in a low-pressure process plasma}

\section*{Problem}

Singly charged argon ions drift through neutral argon at a pressure $p=10$ mTorr and a temperature $T=300$ K. A magnetic field $B=100$ G is applied at right angles to the electric field. The reduced mobility of the ions is $K_0=1.53\ \mathrm{cm^2/(V\,s)}$. This is their low-field mobility referred to the standard gas density $N_0$, the density of an ideal gas at 273.15 K and 1 atm.

The Hall parameter is $\beta=\omega_c/\nu$, where $\omega_c=eB/m$ is the gyrofrequency of an ion of mass $m$ and charge $e>0$, and $\nu$ is the rate at which collisions remove the mean momentum of the ions. Transport is called weakly magnetized when $\beta^2\ll1$.

\begin{enumerate}
\item[(a)] Find the mobility $K$ at the actual gas density.
\item[(b)] Show that $\beta$ is near 0.13 and that the ion mass is not needed to find it.
\item[(c)] Find the steady drift velocity. By how much does the magnetic field reduce the drift along the electric field, and through what angle does it turn the drift?
\item[(d)] Derive the same drift from the motion of single ions that undergo charge exchange at a constant rate, and find the diffusion coefficient across the magnetic field.
\item[(e)] At what magnetic field, and at what pressure, would $\beta$ reach 1?
\item[(f)] Does the conclusion survive if the collision rate depends on speed, if the electric field heats the ions, or if the gas is hot?
\end{enumerate}

\section*{Solution}

The magnetic field points along $z$ and the electric field $E$ along $x$. The gas is uniform and at rest. Until part (f) the electric field is low, so that the ions stay close to the gas temperature.

\subsection*{(a) Mobility at the actual density}

The ideal gas law gives the density of the neutrals,
\begin{equation}
N=\frac{p}{k_BT}=\frac{1.3332\ \mathrm{Pa}}{(1.3806\times10^{-23}\ \mathrm{J/K})(300\ \mathrm{K})}
=3.219\times10^{20}\ \mathrm{m^{-3}} .
\end{equation}
The standard density is $N_0=2.687\times10^{25}\ \mathrm{m^{-3}}$.

Without a magnetic field, a steady drift $u$ requires that the electric force balance the loss of momentum to the gas:
\begin{equation}
eE=m\nu u
\quad\Longrightarrow\quad
K\equiv\frac{u}{E}=\frac{e}{m\nu}.
\label{eq:K}
\end{equation}
This relation defines $\nu$. It need not equal the total number of collisions per second, since a collision may remove only part of the ion's momentum.

An ion meets neutrals one at a time, at a rate proportional to their density. At a fixed temperature and in a low electric field, the distribution of relative speeds does not depend on $N$. Hence $\nu\propto N$ and $K\propto1/N$, so that $KN=K_0N_0$ and
\begin{equation}
K=K_0\frac{N_0}{N}
=(1.53\times10^{-4})(8.347\times10^{4})
=12.77\ \mathrm{m^2/(V\,s)} .
\end{equation}
The standard density serves as a reference density; it does not mean that the ions are at 273.15 K. The given $K_0$ is taken to hold for gas at 300 K.

\subsection*{(b) The Hall parameter}

From equation (\ref{eq:K}), $1/\nu=mK/e$. Therefore
\begin{equation}
\beta=\frac{\omega_c}{\nu}=\frac{eB}{m}\,\frac{mK}{e}=KB .
\label{eq:beta}
\end{equation}
The mass cancels. Since $1\ \mathrm{T}=1\ \mathrm{V\,s/m^2}$, the product is a pure number. With $B=0.010$ T,
\begin{equation}
\beta=12.77\times0.010=0.128,\qquad \beta^2=0.016 ,
\end{equation}
which is the required value near 0.13.

The two rates show what this means. For $m=6.633\times10^{-26}$ kg, $\omega_c=2.415\times10^4$ rad/s and $\nu=1.891\times10^5\ \mathrm{s^{-1}}$. In the time $1/\nu$ an ion turns through 0.128 rad, about one fiftieth of a full circle, before its momentum is lost.

\subsection*{(c) Drift in crossed fields}

The magnetic force is $e\,\mathbf u\times\mathbf B=eB(u_y,-u_x,0)$. The steady momentum balance has the components
\begin{align}
0&=eE+eBu_y-m\nu u_x,\\
0&=-eBu_x-m\nu u_y .
\end{align}
The second gives $u_y=-(\omega_c/\nu)u_x=-\beta u_x$. Dividing the first by $m\nu$ and inserting this result gives
\begin{equation}
u_x=KE+\beta u_y=KE-\beta^2u_x ,
\end{equation}
and hence
\begin{equation}
u_x=\frac{KE}{1+\beta^2},\qquad
u_y=-\frac{\beta KE}{1+\beta^2}.
\label{eq:drift}
\end{equation}

The drift along $E$ is multiplied by $1/(1+0.0163)=0.984$, a reduction of 1.6 percent relative to its value without the magnetic field. The drift turns towards $-y$, the direction of $\mathbf E\times\mathbf B$, through the angle $\arctan\beta=7.3^\circ$. The deflection is of first order in $\beta$ and the reduction of second order, so the sideways drift is the more visible effect of a weak magnetic field.

In the limit $\beta\to0$ the drift is $KE$ along $x$. In the opposite limit, $u_x\to E/(KB^2)$ and $u_y\to-E/B$: the ions follow the $\mathbf E\times\mathbf B$ drift, and collisions supply the small motion along $E$.

\subsection*{(d) The motion of single ions}

In resonant charge exchange an electron passes from a neutral to the ion. The new ion starts with the velocity of the former neutral. Suppose that this happens at a constant rate $\nu$ and that no other collisions occur. The new velocity has zero mean, so each collision removes, on average, all the momentum of the old ion. The collision rate is then equal to the momentum-loss rate.

Write the transverse velocity as $V=v_x+iv_y$. Between collisions,
\begin{equation}
\frac{dV}{dt}=\frac{eE}{m}-i\omega_cV ,
\end{equation}
whose real and imaginary parts are the two components of the equation of motion. If $V_0$ is the velocity at birth, the solution is
\begin{equation}
V(t)=V_0e^{-i\omega_ct}+\frac{eE}{m}\,\frac{1-e^{-i\omega_ct}}{i\omega_c}.
\label{eq:V}
\end{equation}

An ion seen at a given moment has an age between $t$ and $t+dt$ if it was born in that interval, with probability $\nu\,dt$, and has survived since, with probability $e^{-\nu t}$. The ages thus have the density $\nu e^{-\nu t}$. The term with $V_0$ averages to zero. For the rest we need
\begin{equation}
\int_0^\infty\nu e^{-\nu t}\bigl(1-e^{-i\omega_ct}\bigr)dt
=1-\frac{\nu}{\nu+i\omega_c}=\frac{i\omega_c}{\nu+i\omega_c},
\label{eq:avg}
\end{equation}
so that
\begin{equation}
u_x+iu_y=\frac{eE}{m}\,\frac{1}{\nu+i\omega_c}
=\frac{eE}{m\nu}\,\frac{1-i\beta}{1+\beta^2}.
\end{equation}
Since $eE/(m\nu)=KE$, this is equation (\ref{eq:drift}).

For diffusion, set $E=0$. Integrating $V_0e^{-i\omega_ct}$ over a flight of duration $t$ and taking the real part gives the displacement
\begin{equation}
\Delta x=\frac{v_{0x}\sin\omega_ct+v_{0y}(1-\cos\omega_ct)}{\omega_c}.
\end{equation}
The initial components are independent, each with mean square $k_BT/m$. At fixed $t$,
\begin{equation}
\overline{\Delta x^2}
=\frac{k_BT}{m\omega_c^2}\bigl[\sin^2\omega_ct+(1-\cos\omega_ct)^2\bigr]
=\frac{2k_BT}{m\omega_c^2}(1-\cos\omega_ct).
\end{equation}
Flight durations also have the density $\nu e^{-\nu t}$. The real part of equation (\ref{eq:avg}) gives $\langle1-\cos\omega_ct\rangle=\omega_c^2/(\nu^2+\omega_c^2)$, so
\begin{equation}
\langle\Delta x^2\rangle=\frac{2k_BT}{m(\nu^2+\omega_c^2)}.
\end{equation}
Successive flights start with independent velocities, and the mean displacement is zero whatever the duration of the flight. The cross terms in the squared total displacement therefore vanish. A long time $\tau$ contains $\nu\tau$ flights on average, and the definition $2D_\perp\tau=\nu\tau\langle\Delta x^2\rangle$ yields
\begin{equation}
D_\perp=\frac{k_BT}{m}\,\frac{\nu}{\nu^2+\omega_c^2}=\frac{D}{1+\beta^2},
\qquad D=\frac{k_BT}{m\nu}=\frac{Kk_BT}{e}.
\end{equation}
Here $D$ is the coefficient along $\mathbf B$, where the magnetic force does not act. Numerically, $D=0.330\ \mathrm{m^2/s}$ and $D_\perp=0.325\ \mathrm{m^2/s}$. Diffusion is reduced by the same 1.6 percent as the drift.

\subsection*{(e) Where the magnetization ceases to be weak}

With the gas unchanged, $\beta=1$ requires
\begin{equation}
B=\frac1K=\frac{1}{12.77}\ \mathrm{T}=783\ \mathrm{G}.
\end{equation}
With $B$ and $T$ held fixed, $\beta\propto1/N\propto1/p$, and $\beta=1$ is reached at $0.128\times10\ \mathrm{mTorr}\approx1.3$ mTorr.

The second answer needs care. In the model of part (f), with a constant cross section $\sigma$, the length $1/(N\sigma)$ is 3.9 mm at 10 mTorr and about 3 cm at 1.3 mTorr. This is the free path of an ion much faster than the neutrals. For ions at the gas temperature the mean free path is shorter by a factor $\sqrt2$, which gives 2.7 mm and about 2 cm. At the lower pressure neither length is small beside a chamber of 10 cm. A local mobility is then a poor description. At 10 mTorr the free path is short compared with such a chamber, and the thermal gyroradius $\sqrt{2k_BT/m}/\omega_c$ is 1.5 cm. The gyration would fit into the chamber; it is collisions that interrupt it.

\subsection*{(f) Effects left out of the simple model}

\paragraph{Speed-dependent collisions.}
Let charge exchange now have a constant cross section $\sigma$, so that an ion meets neutrals of relative speed $g$ at a rate proportional to $N\sigma g$. Let $M(\mathbf v)$ be the normalized Maxwell distribution of the gas, and write the ion distribution as $M(1+\phi)$, with $\phi$ of first order in $E$. The steady kinetic equation, divided by $M$, is
\begin{equation}
-\frac{eE}{k_BT}v_x+\omega_c\left(v_y\frac{\partial\phi}{\partial v_x}-v_x\frac{\partial\phi}{\partial v_y}\right)
=N\sigma\!\int\! g\,M(\mathbf v')\,[\phi(\mathbf v')-\phi(\mathbf v)]\,d^3v' .
\label{eq:kin}
\end{equation}
The first term is the electric force acting on $M$. On the right, the gain comes from ions at $\mathbf v'$ that meet neutrals at $\mathbf v$, and the loss from the reverse process.

Because the collisions have no preferred direction, $\phi=a_1(v)v_x+a_2(v)v_y$, and the right side turns $a(v)v_x$ into $(La)v_x$ with a linear operator $L$. Matching the coefficients of $v_x$ and $v_y$ gives
\begin{equation}
-\frac{eE}{k_BT}-\omega_ca_2=La_1,\qquad \omega_ca_1=La_2 .
\end{equation}
Adding $i$ times the second to the first, with $Z=a_1+ia_2$,
\begin{equation}
(-L+i\omega_c)Z=\frac{eE}{k_BT},\qquad
u_x+iu_y=\int Mv_x^2Z\,d^3v .
\end{equation}

The operator $L$ is symmetric under the weight $Mv_x^2$, because the kernel $gM(\mathbf v)M(\mathbf v')$ is symmetric, and $-L$ has positive decay rates $\nu_k$. To see this, multiply the right side of equation (\ref{eq:kin}) by $-M\phi$, integrate over $\mathbf v$ and symmetrize in $\mathbf v$ and $\mathbf v'$. The result is $\tfrac12N\sigma\iint gM(\mathbf v)M(\mathbf v')[\phi(\mathbf v)-\phi(\mathbf v')]^2\,d^3v\,d^3v'$, which is positive unless $\phi$ is constant. Expanding in its modes, and using $\int Mv_x^2d^3v=k_BT/m$, gives
\begin{equation}
u_x+iu_y=\frac{eE}{m}\sum_k\frac{w_k}{\nu_k+i\omega_c},
\qquad w_k\ge0,\quad \sum_kw_k=1 ,
\end{equation}
where the sum stands for an integral if the rates are continuous. Put $\tau_k=1/\nu_k$ and denote the average with weights $w_k$ by angle brackets. To first order in $B$, $u_x=(eE/m)\langle\tau\rangle$ and $u_y=-(eE/m)\omega_c\langle\tau^2\rangle$. The mobility fixes $\langle\tau\rangle=mK/e$, and therefore
\begin{equation}
-\frac{u_y}{u_x}=\omega_c\frac{\langle\tau^2\rangle}{\langle\tau\rangle}
\ \ge\ \omega_c\langle\tau\rangle=KB .
\end{equation}
At this order, a spread of decay rates at fixed mobility can only raise the Hall ratio $-u_y/u_x$.

The size of the change follows from solving for $Z$ on a grid of speeds. The given mobility requires $\sigma=8.0\times10^{-19}\ \mathrm{m^2}$. The Hall ratio is then 0.131, which is about 3 percent above $KB$, and the drift along $E$ is multiplied by 0.983 instead of 0.984.

\paragraph{Heating by the electric field.}
A drop of 3 V over 3 cm, a rough figure for the region in front of a sheath, gives $E=1$ V/cm. The low-field drift speed would be $KE=1277$ m/s, far above the thermal speed per component, $\sqrt{k_BT/m}=250$ m/s. The low-field mobility does not apply here.

The trend can be found for cold neutrals. An ion starts from rest with acceleration $a=eE/m$ and travels $at^2/2$ in a time $t$. With free path $\lambda=1/(N\sigma)$, it survives with probability $e^{-at^2/(2\lambda)}$. The ages of the ions present are distributed in proportion to this factor, which gives
\begin{equation}
\langle t\rangle=\sqrt{\frac{2\lambda}{\pi a}},\qquad \langle t^2\rangle=\frac{\lambda}{a}.
\end{equation}
To first order in $B$, $v_x=at$ and $v_y=-\omega_cat^2/2$. Consequently
\begin{equation}
u_x=\sqrt{\frac{2a\lambda}{\pi}},\qquad
-\frac{u_y}{u_x}=\frac{\omega_c\langle t^2\rangle}{2\langle t\rangle}
=\omega_c\sqrt{\frac{\pi\lambda}{8a}} .
\end{equation}
The Hall ratio falls as $E^{-1/2}$: faster ions collide sooner and have less time to turn. For $\lambda=3.87$ mm and $a=\omega_cE/B=2.415\times10^8\ \mathrm{m/s^2}$, these formulas give 771 m/s and 0.061.

A Monte Carlo simulation with the same cross section and neutrals at 300 K gives 673 m/s and a Hall ratio of $0.056\pm0.001$, where the uncertainty is the standard error of the sampling. At 0.1 V/cm it gives $0.117\pm0.002$, already about a tenth below the low-field ratio of this model. In both cases the ions are less magnetized than the low-field value suggests.

\paragraph{Hot gas.}
At fixed pressure and magnetic field, heating the gas from 300 to 450 K lowers $N$ by a factor 1.5. If $K_0$ is held fixed, $\beta$ rises to 0.19. In the constant-cross-section model the collision rate also grows with the thermal speed, so $K\propto1/(N\sqrt T)\propto\sqrt T$ at fixed pressure, and $\beta$ rises to $0.128\sqrt{1.5}=0.16$. Even the larger value has $\beta^2=0.037$.

\paragraph{The real plasma.}
In the constant-cross-section model, an electric field of 1 V/cm lowers the Hall ratio from 0.13 to about 0.06. At 0.1 V/cm the effect of the field is smaller than that of heating the gas to 450 K. The cross section was fitted to a single mobility and left independent of energy, and elastic scattering was not treated separately, so these corrections are estimates. In argon the charge-exchange cross section falls slowly as the collision energy rises, so the constant value overstates how much a strong electric field lowers the mobility and the Hall ratio. The shift is much larger than the sampling error quoted above. At 1 V/cm a cross section falling as the energy to the power $-0.1$, fitted to the same low-field mobility, gives about 730 m/s and 0.062. The full momentum-transfer cross section of argon falls faster at thermal energies, and with it the values are near 780 m/s and 0.07. Inside a sheath thinner than the ion free path, neither the mobility nor the Hall ratio derived here applies.

The result concerns the ions alone. With a rough momentum-transfer rate coefficient of $10^{-13}\ \mathrm{m^3/s}$, suited to an electron temperature near 3 eV, electrons in the same gas have $\nu_e=3.2\times10^7\ \mathrm{s^{-1}}$ and a Hall parameter of about 55. They are strongly magnetized, and the electric field that they help to set up still acts on the ions. What is weak is the direct effect of the magnetic force on ion transport. The numerical output below lists the values used.

\section*{Table of computed values}
\begin{verbatim}
Pressure: 10.0 mTorr
Pressure in SI: 1.3332 Pa
Gas temperature: 300 K
Magnetic field: 100 G = 0.010 T
Reduced mobility K0: 1.53 cm^2/(V s)
Ion mass: 6.6334e-26 kg
Standard density N0: 2.6868e+25 m^-3
Gas density N: 3.2188e+20 m^-3
Density ratio N0/N: 8.3471e+04
Mobility K: 12.771 m^2/(V s) = 1.2771e+05 cm^2/(V s)
Ion gyrofrequency omega_c: 2.4153e+04 rad/s
Momentum-loss rate nu: 1.8912e+05 1/s
Hall parameter beta: 0.1277
beta squared: 0.01631
Hall angle: 7.28 degrees
Transverse factor 1/(1+beta^2): 0.9840
Transverse reduction: 1.60 percent
Diffusion coefficient along B: 0.3302 m^2/s
Diffusion coefficient across B: 0.3249 m^2/s
Magnetic field for beta = 1: 783 G
Constant-cross-section model, same low-field mobility:
  fitted cross section: 8.024e-19 m^2
  free path 1/(N sigma): 3.87 mm
  low-field Hall ratio: 0.1312
  change from beta: 2.75 percent
  transverse mobility factor: 0.9826
  E = 0.1 V/cm, E/N = 31 Td:
    drift speed along E: 118 m/s
    drift speed / E: 11.79 m^2/(V s)
    Hall ratio: 0.117 +- 0.002 (std. error)
  E = 1.0 V/cm, E/N = 311 Td:
    drift speed along E: 673 m/s
    drift speed / E: 6.73 m^2/(V s)
    Hall ratio: 0.056 +- 0.001 (std. error)
Thermal speed per component: 249.9 m/s
Thermal gyroradius sqrt(2kT/m)/omega_c: 1.46 cm
Chamber size (chosen): 10 cm
beta with gas at 450 K, K0 held fixed: 0.192
Electron rate coefficient (rough): 1e-13 m^3/s
Electron collision rate: 3.22e+07 1/s
Electron Hall parameter (rough): 55
\end{verbatim}
